# Density of states of a hard-wall film compared with the bulk: a program that tests the result

```python
"""
Result under test: for a parabolic band in a film with hard walls,
    g_film(E) = g_step * floor(sqrt(E/E1)),  g_bulk(E) = g_step * sqrt(E/E1),
so the film staircase meets the bulk curve at each subband edge n^2*E1 (upper
end of the riser) and lies below it at every other positive energy.
Symbols: L film thickness (nm), m band mass, c = hbar^2/(2m) in eV nm^2,
E1 = c*(pi/L)^2 lowest edge, g_step = m/(pi hbar^2 L) = 1/(2 pi c L).
Energies are in eV from the bulk band edge; densities of states include spin.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

# ---------- inputs (rough GaAs values, round film thickness) ----------
mass_ratio = 0.067
L = 20.0                 # nm
barrier = 0.25           # eV, rough GaAs/AlGaAs conduction-band step
alpha = 0.6              # 1/eV, rough nonparabolicity
mobility = 8000.0        # cm^2/(V s), rough room-temperature value
permittivity = 12.9      # relative, rough
sheet_density = 1e11     # 1/cm^2, chosen
valley_L = 0.29          # eV, rough height of the L valleys
temperature = 300.0      # K

m = mass_ratio * const.m_e
c = const.hbar**2 / (2 * m) / const.e * 1e18
E1 = c * (np.pi / L)**2
g_step = 1 / (2 * np.pi * c * L)          # 1/(eV nm^3)
TO_CM3 = 1e21                            # 1/nm^3 -> 1/cm^3


def bulk_formula(E):
    return np.sqrt(E) / (2 * np.pi**2 * c**1.5)


# ---------- densities of states by explicit counting ----------
def disc_count(r2):
    """Number of integer pairs inside a circle of squared radius r2."""
    if r2 < 0:
        return 0.0
    i = np.arange(-int(np.sqrt(r2)), int(np.sqrt(r2)) + 1)
    return np.sum(2 * np.floor(np.sqrt(np.maximum(r2 - i**2, 0))) + 1)


def ball_count(r2):
    """Number of integer triples inside a sphere of squared radius r2."""
    i = np.arange(-int(np.sqrt(r2)), int(np.sqrt(r2)) + 1)
    rest = r2 - i[:, None]**2 - i[None, :]**2
    return np.sum(2 * np.floor(np.sqrt(rest[rest >= 0])) + 1)


def wall_levels(thickness, number=8, points=2000):
    """Hard-wall levels from a finite-difference Hamiltonian."""
    h = thickness / (points + 1)
    return eigh_tridiagonal(np.full(points, 2 * c / h**2),
                            np.full(points - 1, -c / h**2),
                            eigvals_only=True, select='i',
                            select_range=(0, number - 1))


def parabolic(E):
    return E


def nonparabolic(E):
    return E * (1 + alpha * E)


PLANE_SIDE = 40000.0     # nm, periodic in-plane square
BOX_SIDE = 6000.0        # nm, periodic cube for the bulk


def film_counted(levels, thickness, low, high, kinetic=parabolic):
    scale = (PLANE_SIDE / (2 * np.pi))**2 / c
    states = sum(disc_count((kinetic(high) - e) * scale)
                 - disc_count((kinetic(low) - e) * scale) for e in levels)
    return 2 * states / (PLANE_SIDE**2 * thickness * (high - low))


def bulk_counted(low, high, kinetic=parabolic):
    scale = (BOX_SIDE / (2 * np.pi))**2 / c
    states = ball_count(kinetic(high) * scale) - ball_count(kinetic(low) * scale)
    return 2 * states / (BOX_SIDE**3 * (high - low))


d = 0.0005               # eV, half width of the counting window
levels = wall_levels(L)
n_all = np.arange(1, len(levels) + 1)
assert np.allclose(levels, n_all**2 * E1, rtol=1e-4)

# Touching at the edges, and one full step missing just below them
edge_rows = []
for n in (1, 2, 3, 4):
    edge = levels[n - 1]
    film_at = film_counted(levels, L, edge, edge + 2 * d)
    film_below = film_counted(levels, L, edge - 2 * d, edge)
    bulk_at = bulk_counted(edge - d, edge + d)
    assert abs(film_at / bulk_at - 1) < 5e-3
    assert abs((film_at - film_below) / g_step - 1) < 5e-3
    edge_rows.append((n, edge, film_below, film_at, bulk_at))

# Below the curve along the treads, including the range under the first edge
for n in range(4):
    for fraction in (0.2, 0.5, 0.8):
        E = (n**2 + fraction * (2 * n + 1)) * E1
        film = film_counted(levels, L, E - d, E + d)
        bulk = bulk_counted(E - d, E + d)
        assert film < bulk
        assert abs(film / g_step - np.floor(np.sqrt(E / E1))) < 0.01
        assert abs(bulk / bulk_formula(E) - 1) < 5e-3

# A point on the second tread for the worked example
E_sample = 0.100
film_sample = film_counted(levels, L, E_sample - d, E_sample + d)
bulk_sample = bulk_counted(E_sample - d, E_sample + d)
assert film_sample < bulk_sample

# Doubling the thickness at fixed energy: the largest relative gap shrinks
edge2 = levels[1]
levels_thick = wall_levels(2 * L)
top = min(edge2, levels_thick[3])
bulk_under = bulk_counted(top - 2 * d, top)
ratio_thin = film_counted(levels, L, top - 2 * d, top) / bulk_under
ratio_thick = film_counted(levels_thick, 2 * L, top - 2 * d, top) / bulk_under
assert abs(ratio_thin - 1 / 2) < 0.01 and abs(ratio_thick - 3 / 4) < 0.01

# ---------- neglected effects ----------
# Finite barrier, equal mass: k L = n pi - 2 asin(k/k0)
k0 = np.sqrt(barrier / c)
k_finite = np.array([brentq(lambda k: k * L - n * np.pi + 2 * np.arcsin(k / k0),
                            0, k0) for n in (1, 2, 3)])
finite_levels = c * k_finite**2
h = 0.02
z = (np.arange(-1250, 1250) + 0.5) * h
finite_grid = eigh_tridiagonal(2 * c / h**2 + barrier * (np.abs(z) > L / 2),
                               np.full(len(z) - 1, -c / h**2),
                               eigvals_only=True, select='i', select_range=(0, 2))
assert np.allclose(finite_levels, finite_grid, rtol=1e-3)
overshoot = []
for n, edge in zip((1, 2, 3), finite_grid):
    film = film_counted(finite_grid, L, edge, edge + 2 * d)
    bulk = bulk_counted(edge - d, edge + d)
    assert film > bulk
    overshoot.append((film - bulk) / g_step)
assert np.allclose(overshoot, np.arange(1, 4) - k_finite * L / np.pi, atol=0.02)

# Isotropic nonparabolic band: edges move, steps grow, touching remains
edge3_np = brentq(lambda E: nonparabolic(E) - levels[2], 0, 1)
film_np = film_counted(levels, L, edge3_np, edge3_np + 2 * d, nonparabolic)
bulk_np = bulk_counted(edge3_np - d, edge3_np + d, nonparabolic)
growth = 1 + 2 * alpha * edge3_np
assert abs(film_np / bulk_np - 1) < 5e-3
assert abs(film_np / (3 * g_step) / growth - 1) < 5e-3

# Collision broadening with a Lorentzian of half width gamma
tau = mobility * 1e-4 * m / const.e
gamma = const.hbar / (2 * tau) / const.e
many_edges = np.arange(1, 5001)**2 * E1


def broadened_steps(E):
    return np.sum(0.5 + np.arctan((E - many_edges) / gamma) / np.pi)


riser = quad(lambda u: gamma / np.pi / (u**2 + gamma**2), -np.inf, 2 * gamma)[0]
assert abs(riser - (0.5 + np.arctan(2.0) / np.pi)) < 1e-6
E_grid = np.linspace(4 * E1, 9 * E1, 1001)
gaps = np.array([np.sqrt(E / E1) - broadened_steps(E) for E in E_grid])
assert gaps.min() > 0

# Band bending: centre-to-wall drop of a uniformly charged film,
# checked by integrating the field e*n*z/(L*eps) from the centre
eps = permittivity * const.epsilon_0
bending = const.e * sheet_density * 1e4 * L * 1e-9 / (8 * eps)
field_integral = quad(lambda s: const.e * sheet_density * 1e4 * s * L * 1e-9 / eps,
                      0, 0.5)[0]
assert abs(bending / field_integral - 1) < 1e-9

# Boltzmann filling: film/bulk electron density at equal Fermi level
kT = const.k * temperature / const.e
a = E1 / kT
subband_sum = np.sum(np.exp(-a * np.arange(1, 40)**2))
density_ratio = subband_sum / (0.5 * np.sqrt(np.pi / a))
film_integral = sum(quad(lambda x: n * 2 * x * np.exp(-a * x * x), n, n + 1)[0]
                    for n in range(1, 15))
bulk_integral = quad(lambda x: 2 * x * x * np.exp(-a * x * x), 0, 15)[0]
assert abs(density_ratio - film_integral / bulk_integral) < 1e-6
g_area = g_step * L * 1e14                # 1/(eV cm^2)
lowest_occupation = sheet_density / (g_area * kT * subband_sum) * np.exp(-a)

# ---------- output ----------
print(f"Band mass: {mass_ratio} m_e; film thickness: {L:.0f} nm")
print(f"hbar^2/(2m): {c:.4f} eV nm^2")
print(f"Lowest edge E1: {E1*1e3:.2f} meV")
print(f"One subband per area: {g_area:.3e} 1/(eV cm^2)")
print(f"Step height g_step: {g_step*TO_CM3:.3e} 1/(eV cm^3)")
print("Counted densities of states, in units of g_step:")
for n, edge, below, at, bulk in edge_rows:
    print(f" edge {n}: {edge*1e3:.1f} meV; film just below {below/g_step:.3f}, "
          f"film at edge {at/g_step:.3f}, bulk {bulk/g_step:.3f}")
print(f"At {E_sample*1e3:.0f} meV: sqrt(E/E1) = {np.sqrt(E_sample/E1):.3f}")
print(f" film counted {film_sample/g_step:.3f}, bulk counted "
      f"{bulk_sample/g_step:.3f} (units of g_step)")
print(f" film {film_sample*TO_CM3:.3e}, bulk {bulk_sample*TO_CM3:.3e} 1/(eV cm^3)")
print(f"Counting window width: {2*d*1e3:.1f} meV")
print(f"Film/bulk just below {top*1e3:.1f} meV: {L:.0f} nm film {ratio_thin:.3f}, "
      f"{2*L:.0f} nm film {ratio_thick:.3f}")
print(f"Finite barrier: {barrier} eV")
for n in range(3):
    print(f" edge {n+1}: {finite_levels[n]*1e3:.1f} meV; film above bulk by "
          f"{overshoot[n]:.2f} g_step")
print(f"Nonparabolicity alpha: {alpha} 1/eV")
print(f" edge 3 moves to {edge3_np*1e3:.1f} meV; step grows by factor {growth:.3f}")
print(f" counted film/bulk at that edge: {film_np/bulk_np:.3f}")
print(f"Mobility: {mobility:.0f} cm^2/(V s); scattering time: {tau*1e12:.3f} ps")
print(f" broadening half width hbar/(2 tau): {gamma*1e3:.2f} meV")
print(f" broadened staircase at edge 2: {broadened_steps(4*E1):.3f} g_step")
print(f" smallest gap to bulk between edges 2 and 3: {gaps.min():.3f} g_step, "
      f"at {E_grid[gaps.argmin()]*1e3:.1f} meV")
print(f"Sheet density: {sheet_density:.1e} 1/cm^2; permittivity: {permittivity}")
print(f" band bending centre to wall: {bending*1e3:.2f} meV")
print(f"Temperature: {temperature:.0f} K; kT: {kT*1e3:.2f} meV")
print(f" film/bulk electron density at equal Fermi level: {density_ratio:.3f}")
print(f" occupation of lowest film state: {lowest_occupation:.3f}")
print(f"L valleys at {valley_L*1e3:.0f} meV; hard-wall edges below them: "
      f"{int(np.sum(levels < valley_L))}")
print("success")
```

Output:

```
Band mass: 0.067 m_e; film thickness: 20 nm
hbar^2/(2m): 0.5687 eV nm^2
Lowest edge E1: 14.03 meV
One subband per area: 2.799e+13 1/(eV cm^2)
Step height g_step: 1.399e+19 1/(eV cm^3)
Counted densities of states, in units of g_step:
 edge 1: 14.0 meV; film just below 0.000, film at edge 1.000, bulk 1.000
 edge 2: 56.1 meV; film just below 1.000, film at edge 2.000, bulk 1.998
 edge 3: 126.3 meV; film just below 2.000, film at edge 2.999, bulk 3.005
 edge 4: 224.5 meV; film just below 3.000, film at edge 4.001, bulk 3.999
At 100 meV: sqrt(E/E1) = 2.670
 film counted 1.999, bulk counted 2.672 (units of g_step)
 film 2.798e+19, bulk 3.740e+19 1/(eV cm^3)
Counting window width: 1.0 meV
Film/bulk just below 56.1 meV: 20 nm film 0.503, 40 nm film 0.754
Finite barrier: 0.25 eV
 edge 1: 10.6 meV; film above bulk by 0.13 g_step
 edge 2: 42.0 meV; film above bulk by 0.27 g_step
 edge 3: 93.5 meV; film above bulk by 0.42 g_step
Nonparabolicity alpha: 0.6 1/eV
 edge 3 moves to 117.9 meV; step grows by factor 1.142
 counted film/bulk at that edge: 0.999
Mobility: 8000 cm^2/(V s); scattering time: 0.305 ps
 broadening half width hbar/(2 tau): 1.08 meV
 broadened staircase at edge 2: 1.505 g_step
 smallest gap to bulk between edges 2 and 3: 0.148 g_step, at 60.5 meV
Sheet density: 1.0e+11 1/cm^2; permittivity: 12.9
 band bending centre to wall: 3.51 meV
Temperature: 300 K; kT: 25.85 meV
 film/bulk electron density at equal Fermi level: 0.584
 occupation of lowest film state: 0.114
L valleys at 290 meV; hard-wall edges below them: 4
success
```
